**Label-free Poisson charge in a hybridised broken-gap well**

The program computes the net electron density $n_j=\int(k\,dk/\pi)\,[\sum_i f_i(|S_{ij}|^2+|H_{ij}|^2)-1]$, where $S_{ij}$ and $H_{ij}$ are the conduction and heavy-hole amplitudes of state $i$ on site $j$, $f_i$ is the occupation and $k$ is the in-plane wave number. It solves this density together with Poisson's equation for an undoped AlSb/InAs/GaSb/AlSb stack. It asserts that the InAs layer charge agrees with a finite difference of band energies, that a filled periodic bulk is neutral, and that the two-level anticrossing formulas agree with the full matrix. It also asserts agreement between the interband polarisation formula and finite slabs in a field, and between Poisson integration and a direct sum over charged sheets. The output shows a transfer of about $4.3\times10^{11}\ \mathrm{cm^{-2}}$ electrons, which reduces the inversion from 80 to 45 meV. Counts based on S weight change with the threshold and can give a neutral well a false net charge. The layer charge still grows with the wave-number window because it includes interband polarisation; subtracting a gapped reference reduces this growth but does not remove it.

## Numerical verification

```python
# Result under test: in a hybridised broken-gap well the Poisson charge is
#   n_j = integral k dk/pi [sum_occupied (|S_j|^2 + |H_j|^2) - 1],
# the density of all occupied envelope states minus one valence electron per
# site and spin. It equals the derivative of the energy with respect to the
# local potential; counts based on electron/hole labels do not share this.
# S, H: conduction and heavy-hole envelope amplitudes; k: in-plane wave number;
# U: electron potential energy; n: net electrons. Units: eV, nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

E2_EPS0 = const.e / const.epsilon_0 * 1e9              # eV nm
HB2_2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
KB = const.k / const.e                                 # eV/K
EPS_R = 15.0
COUL = E2_EPS0 / EPS_R
A_C, A_V = 1.2, 0.12      # growth-axis curvatures, eV nm^2
B_C, B_V = 0.6, 0.10      # in-plane curvatures, eV nm^2
A_SH = 0.6                # interband coupling, eV nm
DZ = 0.5
WIDTHS = (4.0, 14.0, 6.0, 4.0)
EC_LAYERS = (2.0, 0.0, 0.95, 2.0)
EV_LAYERS = (-0.25, -0.40, 0.15, -0.25)
K_WINDOW = 0.4
CM2 = 1e14                # nm^-2 to cm^-2


def stack(dz):
    counts = [int(round(width / dz)) for width in WIDTHS]
    layer = np.repeat(np.arange(4), counts)
    z = (np.arange(len(layer)) + 0.5) * dz
    return z, layer, np.array(EC_LAYERS)[layer], np.array(EV_LAYERS)[layer]


def kinetic(size, dz, periodic=False):
    t = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    if periodic:
        t[0, -1] = t[-1, 0] = -1
    return t / dz**2


def hamiltonian(k, ec, ev, u, dz=DZ, periodic=False):
    k = np.atleast_1d(k)
    size = len(ec)
    t, one = kinetic(size, dz, periodic), np.eye(size)
    h = np.zeros((len(k), 2 * size, 2 * size))
    k2 = (k**2)[:, None, None]
    h[:, :size, :size] = A_C * t + np.diag(ec + u) + B_C * k2 * one
    h[:, size:, size:] = -A_V * t + np.diag(ev + u) - B_V * k2 * one
    h[:, :size, size:] = A_SH * k[:, None, None] * one
    h[:, size:, :size] = A_SH * k[:, None, None] * one
    return h


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    k = 0.5 * (hi - lo) * x + 0.5 * (hi + lo)
    return k, 0.5 * (hi - lo) * w * k / np.pi   # both spins included


def net_charge(k, weight, ec, ev, u, dz=DZ, periodic=False):
    size = len(ec)
    vec = np.linalg.eigh(hamiltonian(k, ec, ev, u, dz, periodic))[1]
    filled = np.sum(vec[:, :, :size]**2, axis=2)
    return weight @ (filled[:, :size] + filled[:, size:] - 1)


def poisson(n_site):
    slope = -COUL * np.cumsum(n_site)
    return np.concatenate(([0.0], np.cumsum(slope[:-1]) * DZ))


z, layer, ec, ev = stack(DZ)
N = len(z)
inas, gasb = layer == 1, layer == 2
kg, wg = gauss(0, K_WINDOW, 72)


def edge_levels(u, hole_curvature=A_V):
    t = kinetic(N, DZ)
    electron = np.linalg.eigvalsh(A_C * t + np.diag(ec + u))[0]
    hole = np.linalg.eigvalsh(-hole_curvature * t + np.diag(ev + u))[-1]
    return electron, hole


# Self-consistent field with the unlabelled charge
u = np.zeros(N)
n_first = None
for iteration in range(1, 61):
    n_site = net_charge(kg, wg, ec, ev, u)
    if n_first is None:
        n_first = n_site.copy()
    change = poisson(n_site) - u
    u = u + 0.5 * change
    if np.max(np.abs(change)) < 1e-6:
        break
assert np.max(np.abs(change)) < 1e-6
n_site = net_charge(kg, wg, ec, ev, u)
q_inas, q_gasb = n_site[inas].sum(), n_site[gasb].sum()
assert abs(n_site.sum()) < 1e-11
e1_bare, h1_bare = edge_levels(np.zeros(N))
e1, h1 = edge_levels(u)
assert h1 > e1

# Poisson integration against the direct sum over charged sheets
kernel = -0.5 * COUL * np.abs(z[:, None] - z[None, :]) @ n_site
assert np.max(np.abs(kernel - kernel[0] - poisson(n_site))) < 1e-9

# Layer charge from energies alone
def band_energy(potential):
    levels = np.linalg.eigvalsh(hamiltonian(kg, ec, ev, potential))
    return wg @ levels[:, :N].sum(axis=1)


step = 2e-4
q_energy = (band_energy(u + step * inas) - band_energy(u - step * inas)) / (2 * step)
q_energy -= wg.sum() * inas.sum()
assert abs(q_energy - q_inas) < 2e-3 * abs(q_inas)

# Labels on a fine uniform midpoint grid
dk = K_WINDOW / 320
kf = (np.arange(320) + 0.5) * dk
wf = kf * dk / np.pi
levels, vectors = np.linalg.eigh(hamiltonian(kf, ec, ev, u))
prob = vectors**2
s_weight = prob[:, :N, :].sum(axis=1)
site_prob = prob[:, :N, :] + prob[:, N:, :]
fine_net = wf @ (site_prob[:, :, :N].sum(axis=2) - 1)
assert abs(fine_net[inas].sum() - q_inas) < 0.01 * abs(q_inas)
projected = wf @ (prob[:, :N, :N].sum(axis=2) - prob[:, N:, N:].sum(axis=2))
assert np.max(np.abs(projected - fine_net)) < 1e-10
gap = levels[:, N].min() - levels[:, N - 1].max()
assert gap > 0
label_counts = {}
for threshold in (0.3, 0.5, 0.7):
    electrons = wf @ (s_weight[:, :N] > threshold).sum(axis=1)
    holes = wf @ (s_weight[:, N:] < threshold).sum(axis=1)
    label_counts[threshold] = (electrons, holes)
assert label_counts[0.3][0] > label_counts[0.7][0]
assert label_counts[0.3][1] < label_counts[0.7][1]
imbalance = label_counts[0.3][0] - label_counts[0.3][1]
false_field = COUL * abs(imbalance) * 10

# Two-level description of the anticrossing against the full matrix
split = levels[:, N] - levels[:, N - 1]
i0 = int(np.argmin(split))
assert 5 < i0 < 310
pair = vectors[i0][:, N - 1:N + 1]
character, rotation = np.linalg.eigh(pair[:N].T @ pair[:N])
pair = pair @ rotation[:, ::-1]
s_h, s_e = character
k_test = kf[i0] + 0.008
h_test = hamiltonian(k_test, ec, ev, u)[0]
small = pair.T @ h_test @ pair
detuning, coupling = small[0, 0] - small[1, 1], small[0, 1]
split_two = np.sqrt(detuning**2 + 4 * coupling**2)
c2 = 0.5 * (1 - detuning / split_two)
e_test, v_test = np.linalg.eigh(h_test)
split_full = e_test[N] - e_test[N - 1]
s_full = np.sum(v_test[:N, N - 1]**2)
s_two = c2 * s_e + (1 - c2) * s_h
assert abs(split_two / split_full - 1) < 0.05
assert abs(s_two - s_full) < 0.03

# Filled bulk valence band: S content without net charge
ring = 40
ec_b, ev_b = np.zeros(ring), np.full(ring, -0.4)
kb, wb = gauss(0, K_WINDOW, 16)
bulk_net = net_charge(kb, wb, ec_b, ev_b, np.zeros(ring), periodic=True)
bulk_vec = np.linalg.eigh(hamiltonian(kb, ec_b, ev_b, 0.0, periodic=True))[1]
s_bulk = wb @ np.sum(bulk_vec[:, :ring, :ring]**2, axis=(1, 2)) / (ring * DZ)
assert np.max(np.abs(bulk_net)) < 1e-10 and s_bulk > 1e-5

# Interband polarisation: finite slabs in a field against the bulk formula
kp, wp = gauss(0, 2.0, 24)
force, dipoles = 5e-4, []
for size in (40, 60):
    zs = (np.arange(size) - 0.5 * (size - 1)) * DZ
    ns = net_charge(kp, wp, np.zeros(size), np.full(size, -0.4), force * zs)
    dipoles.append(ns @ zs)
eps_slab = -E2_EPS0 * (dipoles[1] - dipoles[0]) / (force * 20 * DZ)
kz = (np.arange(400) + 0.5) * 2 * np.pi / (400 * DZ) - np.pi / DZ
diff = (0.4 + (B_C + B_V) * kp[:, None]**2
        + (A_C + A_V) * 2 * (1 - np.cos(kz * DZ)) / DZ**2)
v = A_SH * kp[:, None]
slope = (A_C + A_V) * 2 * np.sin(kz * DZ) / DZ
x_cv = v * slope / (diff**2 + 4 * v**2)
response = 2 * x_cv**2 / np.sqrt(diff**2 + 4 * v**2)
eps_bulk = E2_EPS0 * (wp @ response.mean(axis=1)) / DZ
assert abs(eps_slab / eps_bulk - 1) < 0.02

# Window dependence and a gapped reference (GaSb valence edge lowered)
ev_ref = ev - 0.3 * gasb
windows = [K_WINDOW, 1.0, 2.0]
n_cum, r_cum = [n_site], [net_charge(kg, wg, ec, ev_ref, u)]
for lo, hi in zip(windows[:-1], windows[1:]):
    kk, ww = gauss(lo, hi, 12)
    n_cum.append(n_cum[-1] + net_charge(kk, ww, ec, ev, u))
    r_cum.append(r_cum[-1] + net_charge(kk, ww, ec, ev_ref, u))


def layer_shift(n):
    potential = poisson(n)
    return potential[inas].mean() - potential[gasb].mean()


q_cum = np.array([n[inas].sum() for n in n_cum])
r_q = np.array([n[inas].sum() for n in r_cum])
shifts = np.array([layer_shift(n) for n in n_cum])
assert abs(shifts[2] / shifts[0] - 1) < abs(q_cum[2] / q_cum[0] - 1)
assert abs((q_cum - r_q)[2] - (q_cum - r_q)[0]) < abs(q_cum[2] - q_cum[0])

# Finer mesh at the same potential
z2, layer2, ec2, ev2 = stack(DZ / 2)
n2 = net_charge(kg, wg, ec2, ev2, np.interp(z2, z, u), DZ / 2)
mesh_change = n2[layer2 == 1].sum() / q_inas - 1
assert abs(mesh_change) < 0.10

# Temperature at fixed potential
def fermi(mu, temperature):
    x = np.clip((levels - mu) / (KB * temperature), -600, 600)
    return 1 / (1 + np.exp(x))


mu77 = brentq(lambda m: wf @ (fermi(m, 77).sum(axis=1) - N), -0.1, 0.3)
f77 = fermi(mu77, 77)
n77 = wf @ (np.einsum('kji,ki->kj', site_prob, f77) - 1)
upper77 = wf @ f77[:, N:].sum(axis=1)

# Rough sizes of omitted effects
lh1 = edge_levels(u, HB2_2M / 0.04)[1]
strain_shift = 5.0 * 2 * 0.006 * (1 - 0.54)
kane_integral = quad(lambda q: q*q / (2*np.pi**2) / (0.4 + 1.8*q*q)**3, 0, np.inf)[0]
eps_kane = E2_EPS0 * 4 * (2 * A_SH**2) * kane_integral
max_field = COUL * np.max(np.abs(np.cumsum(n_site))) * 10

print("AlSb/InAs/GaSb/AlSb widths (nm):", WIDTHS)
print("conduction edges (eV):", EC_LAYERS)
print("valence edges (eV):", EV_LAYERS)
print("growth-axis curvatures a_c, a_v (eV nm^2):", A_C, A_V)
print("in-plane curvatures b_c, b_v (eV nm^2):", B_C, B_V)
print(f"coupling A (eV nm): {A_SH}; relative permittivity: {EPS_R}")
print(f"mesh (nm): {DZ}; sites: {N}; k window (1/nm): {K_WINDOW}")
print(f"self-consistency iterations: {iteration}")
print(f"flat-band E1, HH1 (meV): {1e3*e1_bare:.2f}, {1e3*h1_bare:.2f}")
print(f"flat-band inversion HH1-E1 (meV): {1e3*(h1_bare-e1_bare):.2f}")
print(f"self-consistent E1, HH1 (meV): {1e3*e1:.2f}, {1e3*h1:.2f}")
print(f"self-consistent inversion (meV): {1e3*(h1-e1):.2f}")
print(f"flat-band InAs net electrons (1e11 cm^-2): {n_first[inas].sum()*CM2/1e11:.3f}")
print(f"self-consistent InAs net electrons (1e11 cm^-2): {q_inas*CM2/1e11:.3f}")
print(f"same from energy derivative (1e11 cm^-2): {q_energy*CM2/1e11:.3f}")
print(f"GaSb net electrons (1e11 cm^-2): {q_gasb*CM2/1e11:.3f}")
print(f"AlSb net electrons, both (1e11 cm^-2): {(-q_inas-q_gasb)*CM2/1e11:.3f}")
print(f"mean U, InAs minus GaSb (meV): {1e3*shifts[0]:.2f}")
print(f"largest built-in field (MV/cm): {max_field:.4f}")
print(f"global hybridisation gap (meV): {1e3*gap:.2f}")
print(f"smallest direct splitting (meV): {1e3*split[i0]:.2f} at k={kf[i0]:.4f} 1/nm")
print(f"two-level test at k (1/nm): {k_test:.4f}")
print(f"detuning, coupling (meV): {1e3*detuning:.3f}, {1e3*coupling:.3f}")
print(f"splitting two-level, full (meV): {1e3*split_two:.3f}, {1e3*split_full:.3f}")
print(f"lower-state S weight two-level, full: {s_two:.4f}, {s_full:.4f}")
print("energy-order electrons and holes at T=0 (cm^-2): none, as the gap is open")
for threshold, (electrons, holes) in label_counts.items():
    print(f"S threshold {threshold}: electrons, holes (1e11 cm^-2): "
          f"{electrons*CM2/1e11:.3f}, {holes*CM2/1e11:.3f}")
print(f"false outside field step, threshold 0.3 (MV/cm): {false_field:.5f}")
print(f"S content of filled bulk InAs valence band (1e18 cm^-3): {s_bulk*1e3:.3f}")
print(f"largest bulk net charge per site (cm^-2): {np.max(np.abs(bulk_net))*CM2:.1e}")
print(f"interband permittivity slab, formula: {eps_slab:.4f}, {eps_bulk:.4f}")
for i, window in enumerate(windows):
    print(f"k window {window} 1/nm: InAs net, gapped reference, difference "
          f"(1e11 cm^-2): {q_cum[i]*CM2/1e11:.3f}, {r_q[i]*CM2/1e11:.3f}, "
          f"{(q_cum[i]-r_q[i])*CM2/1e11:.3f}")
    print(f"  mean U from this charge, InAs minus GaSb (meV): {1e3*shifts[i]:.2f}")
print(f"InAs charge change on halved mesh (percent): {100*mesh_change:.2f}")
print(f"kT at 4 K, 77 K (meV): {4e3*KB:.3f}, {77e3*KB:.3f}")
print(f"77 K, fixed U: InAs net electrons (1e11 cm^-2): {n77[inas].sum()*CM2/1e11:.3f}")
print(f"77 K: electrons above the gap (1e11 cm^-2): {upper77*CM2/1e11:.3f}")
print(f"HH1 minus uncoupled light-hole level, mass 0.04 (meV): {1e3*(h1-lh1):.1f}")
print(f"rough InAs strain shift, 0.6 percent mismatch (meV): {1e3*strain_shift:.0f}")
print(f"rough Kane-pair permittivity counted twice: {eps_kane:.2f}")
print("finished without a failed check")
```

Running it gives:

```
AlSb/InAs/GaSb/AlSb widths (nm): (4.0, 14.0, 6.0, 4.0)
conduction edges (eV): (2.0, 0.0, 0.95, 2.0)
valence edges (eV): (-0.25, -0.4, 0.15, -0.25)
growth-axis curvatures a_c, a_v (eV nm^2): 1.2 0.12
in-plane curvatures b_c, b_v (eV nm^2): 0.6 0.1
coupling A (eV nm): 0.6; relative permittivity: 15.0
mesh (nm): 0.5; sites: 56; k window (1/nm): 0.4
self-consistency iterations: 12
flat-band E1, HH1 (meV): 46.37, 126.84
flat-band inversion HH1-E1 (meV): 80.47
self-consistent E1, HH1 (meV): 38.86, 84.07
self-consistent inversion (meV): 45.21
flat-band InAs net electrons (1e11 cm^-2): 7.521
self-consistent InAs net electrons (1e11 cm^-2): 4.293
same from energy derivative (1e11 cm^-2): 4.293
GaSb net electrons (1e11 cm^-2): -4.271
AlSb net electrons, both (1e11 cm^-2): -0.022
mean U, InAs minus GaSb (meV): 33.40
largest built-in field (MV/cm): 0.0516
global hybridisation gap (meV): 6.64
smallest direct splitting (meV): 7.54 at k=0.1556 1/nm
two-level test at k (1/nm): 0.1636
detuning, coupling (meV): 3.719, 3.935
splitting two-level, full (meV): 8.705, 8.727
lower-state S weight two-level, full: 0.2835, 0.2809
energy-order electrons and holes at T=0 (cm^-2): none, as the gap is open
S threshold 0.3: electrons, holes (1e11 cm^-2): 4.203, 3.641
S threshold 0.5: electrons, holes (1e11 cm^-2): 3.886, 3.948
S threshold 0.7: electrons, holes (1e11 cm^-2): 3.581, 4.268
false outside field step, threshold 0.3 (MV/cm): 0.00678
S content of filled bulk InAs valence band (1e18 cm^-3): 0.392
largest bulk net charge per site (cm^-2): 7.8e-04
interband permittivity slab, formula: 0.1363, 0.1363
k window 0.4 1/nm: InAs net, gapped reference, difference (1e11 cm^-2): 4.293, 0.066, 4.227
  mean U from this charge, InAs minus GaSb (meV): 33.40
k window 1.0 1/nm: InAs net, gapped reference, difference (1e11 cm^-2): 5.553, 0.606, 4.947
  mean U from this charge, InAs minus GaSb (meV): 35.43
k window 2.0 1/nm: InAs net, gapped reference, difference (1e11 cm^-2): 7.213, 1.546, 5.667
  mean U from this charge, InAs minus GaSb (meV): 36.97
InAs charge change on halved mesh (percent): -2.33
kT at 4 K, 77 K (meV): 0.345, 6.635
77 K, fixed U: InAs net electrons (1e11 cm^-2): 4.373
77 K: electrons above the gap (1e11 cm^-2): 1.733
HH1 minus uncoupled light-hole level, mass 0.04 (meV): 92.1
rough InAs strain shift, 0.6 percent mismatch (meV): 28
rough Kane-pair permittivity counted twice: 0.85
finished without a failed check
```
